# PAW forces with compensation charges, with a numerical check on H$_3^+$, part 2

The problem is the PAW force on atom $a$ at $\mathbf R_a$. The statement at issue: the one-center energy $\Delta E^a$ depends on the occupancy matrix $D^a$ alone.

Units are Hartree atomic. Electron density counts as positive, a nucleus as $-Z$; potentials are electron potential energies. Occupations are $0\le f_n\le2$, $x_n=f_n/2$; $(a|b)$ is the Coulomb product; $Y_L$, $L=(l,m)$, are real harmonics, $Y_{00}=(4\pi)^{-1/2}$.

Disjoint spheres of radius $r_c$ carry fixed functions of $\mathbf s=\mathbf r-\mathbf R_a$: partial waves $\phi_i,\tilde\phi_i$, projectors $\tilde p_i$, frozen cores $n_c,\tilde n_c$ (tilde: smooth), zero potential $\bar v^a$ ($\bar v=\sum_a\bar v^a$), unit-moment shapes $g_L=g_l(s)Y_L$. Smooth orbitals $\tilde\psi_n$ give
$$P^a_{in}=\langle\tilde p^a_i|\tilde\psi_n\rangle,\qquad D^a_{ij}=\sum_nf_nP^{a*}_{in}P^a_{jn}.\tag{1}$$
$$S=1+\sum_{a,ij}|\tilde p^a_i\rangle\Delta S_{ij}\langle\tilde p^a_j|,\qquad\Delta S_{ij}=\int_{s<r_c}(\phi_i\phi_j-\tilde\phi_i\tilde\phi_j)\,d^3s.\tag{3}$$
Compensation charge:
$$\hat n^a=\sum_LQ^a_Lg^a_L,\qquad Q^a_L=\sum_{ij}\Delta_{L,ij}D^a_{ij}+\delta_{L,00}\,Q^0,\tag{4}$$
$$\Delta_{L,ij}=\int s^lY_L(\phi_i\phi_j-\tilde\phi_i\tilde\phi_j)\,d^3s,\qquad Q^0=Y_{00}\Big[\int(n_c-\tilde n_c)\,d^3s-Z\Big].$$
Hence $\Delta_{00,ij}=Y_{00}\Delta S_{ij}$. Densities: $\tilde n=\sum_nf_n|\tilde\psi_n|^2+\sum_a\tilde n^a_c$, $\tilde\rho=\tilde n+\sum_a\hat n^a$, $n^{1a}=\sum_{ij}D^a_{ij}\phi_i\phi_j+n_c$, $\tilde n^{1a}=\sum_{ij}D^a_{ij}\tilde\phi_i\tilde\phi_j+\tilde n_c$, $\rho^{1a}=n^{1a}-Z_a\delta$, $\tilde\rho^{1a}=\tilde n^{1a}+\hat n^a$, $\delta\rho^a=\rho^{1a}-\tilde\rho^{1a}$.
$$\int v\,\delta\rho^a\,d^3s=\sum_Lc_Lq_L=0\qquad(\nabla^2v=0\text{ in sphere }a).\tag{5}$$
Here $v=\sum_Lc_Ls^lY_L$; $q_L$ are the moments of $\delta\rho^a$.
$$E_H=\tfrac12(\tilde\rho|\tilde\rho)+\sum_a\Big[\tfrac12(n^{1a}|n^{1a})-Z_a\!\int\!\frac{n^{1a}}{s}\,d^3s-\tfrac12(\tilde\rho^{1a}|\tilde\rho^{1a})\Big],\tag{6}$$
The energy is $E=\tilde E+\sum_a\Delta E^a$, with
$$\tilde E=\sum_nf_n\langle\tilde\psi_n|T|\tilde\psi_n\rangle+\tfrac12(\tilde\rho|\tilde\rho)+E_{xc}[\tilde n]+\int\bar v\,\tilde n\,d^3r,\tag{7}$$
$$\Delta E^a(D)=C+\sum_{ij}K_{ij}D_{ij}+\tfrac12\sum_{ijkl}D_{ij}M_{ijkl}D_{kl}+E_{xc}[n^1(D)]-E_{xc}[\tilde n^1(D)],\tag{8}$$
$$\frac{\partial\Delta E^a}{\partial D_{ij}}=K_{ij}+\sum_{kl}M_{ijkl}D_{kl}+\int v_{xc}(n^1)\phi_i\phi_j-\int v_{xc}(\tilde n^1)\tilde\phi_i\tilde\phi_j,\qquad v_{xc}=\frac{de_{xc}}{dn}.\tag{9}$$
$C,K,M$ are species constants. With $\tilde v_H$ the potential of $\tilde\rho$,
$$\tilde H=T+\tilde v_{\rm eff}+\sum_{a,ij}|\tilde p^a_i\rangle\Delta H^a_{ij}\langle\tilde p^a_j|,\qquad\tilde v_{\rm eff}=\tilde v_H+v_{xc}(\tilde n)+\bar v,\tag{10}$$
$$\Delta H^a_{ij}=\frac{\partial\Delta E^a}{\partial D^a_{ij}}+\sum_L\Delta_{L,ij}W^a_L,\qquad W^a_L=\int\tilde v_H\,g^a_L\,d^3r.\tag{11}$$
Stationarity gives $\tilde H\tilde\psi_n=\varepsilon_nS\tilde\psi_n$ and $\varepsilon_n+k_BT\ln[x_n/(1-x_n)]=\mu$. Rotating orbitals 1 and 2 by $\theta$ (primes: rotated),
$$\frac{dE}{d\theta}=2f_1H'_{21}-2f_2H'_{12}=2(f_1-f_2)H'_{12},\tag{14}$$
$\mathcal L$ is $A=E-TS_e$ ($S_e$: smearing entropy) with constraint terms for orthonormality and electron number. In $dA/d\mathbf R_a$ the orbital bracket
$$\sum_n\Big[\Big\langle\frac{d\tilde\psi_n}{d\mathbf R_a}\Big|\frac{\delta\mathcal L}{\delta\tilde\psi_n^*}\Big\rangle+\text{c.c.}+\frac{\partial\mathcal L}{\partial f_n}\frac{df_n}{d\mathbf R_a}\Big]$$
vanishes, leaving
$$\mathbf F_a=-\frac{dA}{d\mathbf R_a}=-\partial_a\tilde E-\partial_a\sum_b\Delta E^b+\sum_nf_n\varepsilon_n\langle\tilde\psi_n|\partial_aS|\tilde\psi_n\rangle.\tag{15}$$
$\partial_a$ holds $\tilde\psi_n,f_n$ fixed; $\partial_aP^a_{in}=\langle\tilde p^a_i|\nabla\tilde\psi_n\rangle$; $\partial_aD^{\varepsilon,a}$ is $\partial_aD^a$ with fixed weights $f_n\varepsilon_n$.
$$\partial_a\sum_b\Delta E^b=\sum_{ij}\frac{\partial\Delta E^a}{\partial D^a_{ij}}\,\partial_aD^a_{ij},\tag{17}$$
$$\mathbf F_a=-\int\tilde v_{\rm eff}\,\partial_a\tilde n^a_c-\sum_LQ^a_L\int\tilde v_H\,\partial_ag^a_L-\int\tilde n\,\partial_a\bar v^a-\sum_{ij}\frac{\partial\Delta E^a}{\partial D^a_{ij}}\partial_aD^a_{ij}-\sum_{L,ij}W^a_L\Delta_{L,ij}\,\partial_aD^a_{ij}+\sum_{ij}\Delta S_{ij}\,\partial_aD^{\varepsilon,a}_{ij}.\tag{18}$$
In order, the terms are core shift, compensation shift, $\bar v$ shift, one-center, moments and overlap. The last three combine:
$$\mathbf F^{\rm nl}_a=-\sum_nf_n\sum_{ij}\big(\Delta H^a_{ij}-\varepsilon_n\Delta S_{ij}\big)\,\partial_a\big(P^{a*}_{in}P^a_{jn}\big).\tag{19}$$
Re-orthonormalizing the orbitals after a displacement reproduces the overlap term.

## Plane-wave form and sum rule

Write $\tilde\psi_n=\Omega^{-1/2}\sum_{\mathbf G}c_{n\mathbf G}e^{i\mathbf G\cdot\mathbf r}$ in a cell of volume $\Omega$. The expansion $e^{-i\mathbf G\cdot\mathbf s}=4\pi\sum_L(-i)^lj_l(Gs)Y_L(\hat{\mathbf G})Y_L(\hat{\mathbf s})$ gives, for $f=f_l(s)Y_L$ centered at $\mathbf R_a$,
$$\int e^{-i\mathbf G\cdot\mathbf r}f\,d^3r=f(\mathbf G)\,e^{-i\mathbf G\cdot\mathbf R_a},\qquad f(\mathbf G)=4\pi(-i)^lY_L(\hat{\mathbf G})\int f_l(s)j_l(Gs)s^2ds .$$
Thus $\partial_a$ multiplies the transform of an attached function by $-i\mathbf G$. The projection contains the conjugate, $P^a_{in}=\Omega^{-1/2}\sum_{\mathbf G}\tilde p_i(\mathbf G)^*e^{i\mathbf G\cdot\mathbf R_a}c_{n\mathbf G}$, so $\partial_aP^a_{in}$ carries $+i\mathbf G$, in agreement with $\langle\tilde p_i|\nabla\tilde\psi_n\rangle$. With $\int uw=\Omega^{-1}\sum_{\mathbf G}u(\mathbf G)^*w(\mathbf G)$ for real $u$ and $w$, the compensation shift is
$$\frac{1}{\Omega}\sum_{\mathbf G}i\mathbf G\;\tilde v_H(\mathbf G)^*\sum_LQ^a_Lg_L(\mathbf G)\,e^{-i\mathbf G\cdot\mathbf R_a},$$
and the $\bar v$ shift has the same form with $\tilde n(\mathbf G)^*\bar v(\mathbf G)$. The part of $\tilde v_H$ created by $\hat n^a$ itself exerts no force, since $(\hat n^a|\partial_a\hat n^a)=\tfrac12\partial_a(\hat n^a|\hat n^a)$ at fixed $Q$, and the phases cancel in that product.

Translate all atoms and all orbitals by $\mathbf t$. The coefficients become $c_{n\mathbf G}e^{-i\mathbf G\cdot\mathbf t}$, which stays within the basis, and $\mathcal L$ is unchanged. Its derivative with respect to $\mathbf t$ is $\sum_a\partial_a\mathcal L$ plus an orbital variation that vanishes by stationarity, so $\sum_a\mathbf F_a=0$. Integrals evaluated as sums over a fixed real-space grid break this invariance. Equation (18) remains the exact derivative of the discretized energy, but the forces then sum to a grid error.

## Limits and ambiguities of the decomposition

*Zero of potential.* Shift $\tilde v_H\to\tilde v_H+V_0$. Since $\int g_L=\delta_{L,00}/Y_{00}$, $W_{00}$ rises by $V_0/Y_{00}$ and $\Delta H$ by $V_0\Delta_{00,ij}/Y_{00}=V_0\Delta S_{ij}$. Then $\tilde H\to\tilde H+V_0S$ and $\varepsilon_n\to\varepsilon_n+V_0$. The combination in (19) is invariant, and the shift terms are unchanged because $\int\partial_af=0$. The moments and overlap terms are not separately meaningful. Omitting either one makes the force depend on the arbitrary zero of the potential.

*All-electron limit.* Take $\tilde\phi=\phi$, $\tilde n_c=n_c=0$, $\bar v=0$ and shrink $g_{00}$ to $\delta/Y_{00}$. Then $\Delta S$, $\Delta_L$, $K$ and $M$ vanish, $\hat n^a=-Z_a\delta$, and (18) reduces to $\mathbf F_a=Z_a\nabla\tilde v_H(\mathbf R_a)$ with the self-field removed. This is the electrostatic Hellmann–Feynman force, directed toward electron density and away from the other nuclei, which also contribute to $\tilde v_H$.

*Norm-conserving limit.* If $\Delta S$ and all $\Delta_L$ vanish and $\Delta E^a$ is linearized in $D$ about a reference atom, $\Delta H$ is constant and (19) is the force of a separable pseudopotential.

*Smooth core.* Inside $r_c$ the function $\tilde n_c$ is arbitrary, since it enters $\tilde E$ and $\Delta E^a$ with opposite signs. A different choice moves weight between the terms of (18) and changes the sum only through incompleteness and grid error.

*Variant functional.* The compensation charge without its nuclear part, $\hat n^a+Z_aY_{00}g^a_{00}$, may also be included in the smooth exchange-correlation energies. The nuclear part must stay out, because it can make the density negative. With $v_{xc}$ evaluated at the enlarged density, $\tilde v_H$ is replaced by $\tilde v_H+v_{xc}$ in $W_L$, and the compensation shift gains $-\sum_L(Q^a_L+\delta_{L,00}Y_{00}Z_a)\int v_{xc}\,\partial_ag^a_L$. $\Delta E^a$ is still a function of $D^a$, and (17) stands.

## Where the statement fails

An external potential couples to $\rho=\tilde\rho+\sum_a\delta\rho^a$ and adds the one-center term $\int v_{\rm ext}(\mathbf R_a+\mathbf s)\,\delta\rho^a(\mathbf s)\,d^3s$. The substitution now leaves $\mathbf R_a$ inside $v_{\rm ext}$, and at fixed $D$ there is an explicit force
$$\mathbf F_a^{\rm ext,1}=-\int\delta\rho^a\,\nabla v_{\rm ext}\,d^3s.\tag{20}$$
By (5) it vanishes when each component of $\nabla v_{\rm ext}$ is harmonic, that is, when $\nabla^2v_{\rm ext}$ is constant in the sphere. Uniform fields, fields of outside charges and quadratic wells, isotropic or not, are covered. Otherwise Taylor-expand $w=-\partial_xv_{\rm ext}$ about $\mathbf R_a$. The constant and linear terms are harmonic. The quadratic term splits into a harmonic $l=2$ part and $\tfrac16s^2\nabla^2w$. To second order in the expansion,
$$F_x^{\rm ext,1}\approx\tfrac16M_2\,\nabla^2w(\mathbf R_a),\qquad M_2=\int s^2\,\delta\rho^a\,d^3s,\tag{21}$$
and $M_2$ is not a multipole moment, so compensation does not cancel it.

Three other cases fall outside the derivation. A basis attached to the atoms leaves the orbital bracket above (15) nonzero and adds Pulay terms. A calculation that is not self-consistent leaves it nonzero to first order in the residual. With overlapping spheres, (6) is no longer an identity: (18) still differentiates the functional as written, but any pair term added to repair (6) depends explicitly on $\mathbf R_a-\mathbf R_b$.

## Worked example: H$_3^+$

The numerical check is a complete plane-wave PAW code at the $\Gamma$ point, in the LDA (Slater exchange, VWN5 correlation). The box is 11 bohr with a $40^3$ grid and a cutoff of 16 Ha. The Coulomb interaction is cut at half the box length $R_{\rm cut}$, with transform $4\pi(1-\cos GR_{\rm cut})/G^2$. This kernel is symmetric and translation invariant, so (18) applies unchanged. The hydrogen data have $r_c=1$ bohr, s partial waves of the bare Coulomb problem at $-0.5$ and $+0.5$ Ha, a p wave at $-0.5$ Ha, $g_l\propto s^l(1-s^2/r_c^2)^3$ up to $l=2$, and $\bar v(0)=1.5$ Ha. The s radial functions equal one at the origin, so $D$ is in bohr$^{-3}$ and $\Delta S$ in bohr$^3$. Hydrogen has $n_c=0$. A confined $\tilde n_c\propto(1-s^2/r_c^2)^6$ holding 0.05 e is added to make the core term active. The nuclei form a triangle with sides 2.100, 2.083 and 2.579 bohr, so the spheres do not touch. Atom 2 lies along $+x$ from atom 1.

**Energy and moments.** The closed-shell energy is $1.950192-3.216307=-1.266115$ Ha, and $\varepsilon=-0.819109$ Ha. With one orbital $D$ has rank one, and indeed $6.518202\times0.394715=2.5728=(-1.604005)^2$. The monopole is $Q_{00}/Y_{00}=\sum\Delta S_{ij}D_{ij}-(Z+0.05)$. The s block gives
$$3.25688\times10^{-3}(6.518202)+2(3.26791\times10^{-3})(-1.604005)+3.26566\times10^{-3}(0.394715)=0.021229-0.010483+0.001289=0.012035 .$$
The printed $-1.037937$ implies an augmentation charge of $0.012063$ e, which leaves $3\times10^{-5}$ e for the p block. The s block of $\Delta S$ has a negative determinant, so $S$ has an eigenvalue below one. It is 0.9887, and $S$ is positive definite.

**Multipole cancellation.** The coupling of $\delta\rho^1$ to a unit charge at atom 2 is of order $10^{-9}$ Ha, and the program asserts that it vanishes. Leaving the $D$-dependent part out of $Q$ gives $5.793\times10^{-3}$ Ha. The multipole series accounts for this. The monopole gives $0.012063/2.1=5.744\times10^{-3}$. The dipole gives $\frac{4\pi}{3}\sqrt{3/4\pi}\,Q_{1x}/d^2=2.047\times1.06\times10^{-4}/4.41=0.049\times10^{-3}$. The sum is $5.793\times10^{-3}$ Ha.

**The six terms.** For atom 1, in Ha/bohr:

| term | $x$ | $y$ |
|---|---|---|
| core shift | +0.003789 | +0.002992 |
| compensation shift | −0.010468 | −0.009054 |
| $\bar v$ shift | −0.050737 | −0.039863 |
| one-center | +0.088269 | +0.069329 |
| moments | +0.008117 | +0.006405 |
| overlap | −0.004877 | −0.003849 |
| total | +0.034093 | +0.025961 |

The total, including $z$, is $(1.753,\,1.335,\,0.200)$ eV/Å and points toward the other two atoms. The three shifts sum to $-0.057416$ in $x$ and the three projector terms to $+0.091509$. For this dataset the one-center term is the largest and determines the sign. The split is not unique: $\bar v$ enters $\tilde E$ and $\Delta E^a$ with opposite signs, so another choice of $\bar v$ would move weight between the $\bar v$ shift, here $-0.0507$ of the $-0.0574$, and the one-center term. For one orbital the overlap term is $\varepsilon\sum\Delta S_{ij}\partial D_{ij}$, so at fixed orbitals the augmentation charge grows at $0.004877/0.819109=0.00595$ e/bohr when atom 1 moves along $x$. The ratio of moments to overlap term is $-1.664$ in both $x$ and $y$. If the monopole dominates the moments term, which is a conjecture here, this corresponds to $Y_{00}W_{00}\approx-1.664\times0.819=-1.36$ Ha.

**Finite differences.** All three atoms are displaced along one unit vector $u$ with nine components. All numbers are forces, that is, minus the derivative along $u$. At fixed orbitals and frozen $Q$, minus the derivative of $\tilde E$ is $-0.0828250$ Ha/bohr, equal to the three shifts. Minus the derivative of $\sum_a\Delta E^a$ is $0.1599376$, equal to the one-center term of (18), which is minus (17). Releasing $Q$ adds $0.0149681$, equal to the moments term. With the overlap term,
$$-0.0828250+0.1599376+0.0149681-0.0087967=0.083284\ \text{Ha/bohr},$$
while two independent self-consistent calculations give $0.0832834$ against the formula's $0.0832841$. Omitting the overlap term alone would give $0.09208$, which is 11% above the correct value. Equations (9) and (10) are tested separately against finite differences in $D$ and in the orbitals.

**Smooth core removed.** With $\tilde n_c=0$ the core term, up to $3.79\times10^{-3}$ Ha/bohr, disappears, and the one-center $x$ term of atom 1 rises from $0.088269$ to $0.091521$. No component of the total force changes by more than $1.2\times10^{-5}$ Ha/bohr (the largest change is $1.13\times10^{-5}$), and the energy changes by $2\times10^{-5}$ Ha. In this calculation the forces sum to zero within the six printed decimals. With the core present the printed forces sum to about $(8,\,1,\,14)\times10^{-6}$ Ha/bohr. The residual disappears with $\tilde n_c$. This points to the fixed grid as its source: the program samples $\tilde n_c$ there and also sums the exchange-correlation energy of the density that contains it.

**Ensemble.** A three-band Fermi ensemble at $k_BT=0.08$ Ha has levels $-0.834825$, $-0.473492$ and $-0.380843$ Ha, occupations $1.781736$, $0.163767$ and $0.054497$, and $TS_e=0.120494$ Ha. The occupation condition gives the same $\mu$ from the first two levels: $-0.834825+0.08\ln(0.890868/0.109132)=-0.66685$ and $-0.473492+0.08\ln(0.081884/0.918116)=-0.66685$ Ha. Along $u$, (18) gives $0.0306949$ Ha/bohr, minus the difference quotient of $E-TS_e$ is $0.0306943$, and minus that of $E$ alone is $0.1474555$, nearly five times as large. Hence $d(TS_e)/du=0.0307-0.1475=-0.1168$ Ha/bohr. These digits test consistency and are not converged properties of H$_3^+$. An all-electron three-band ensemble in aug-cc-pVTZ moves the levels by up to $10^{-3}$ Ha and $TS_e$ by $5\times10^{-4}$ Ha, and gives $0.0312$ and $0.1483$ Ha/bohr for the two derivatives. The fourth level, near $-0.21$ Ha and left out here, would hold about $0.007$ e. All nine force components agree with the re-orthonormalized differences to better than $10^{-8}$ Ha/bohr. The rotation derivative (14) vanishes at $\theta=0$ and equals $0.37306$ Ha at $\theta=0.2$ by both routes. A frozen $\tilde H$ would give $(f_1-f_2)(\varepsilon_2-\varepsilon_1)\sin2\theta=1.61797\times0.36133\times0.38942=0.2277$ Ha. The remainder is the change of $\tilde H$ with the rotated density.

**External potentials.** For $v_{\rm ext}=0.05\,r^2$ the one-center energy is $0.05M_2=1.3797\times10^{-2}$ Ha, because the terms constant and linear in $\mathbf s$ drop by (5). It is nonzero, yet its explicit force vanishes to rounding error. This gives $M_2=0.2759$ e bohr$^2$. The shapes $(1-s^2)^k$ have $\langle s^2\rangle=3/(2k+5)$ bohr$^2$, a ratio of beta functions, so $-\hat n$ contributes $1.0379\times3/11=0.2831$ and $-\tilde n_c$ contributes $-0.05\times3/17=-0.0088$, leaving $0.0017$ for the partial waves. For $v_{\rm ext}=0.1\cos x$, $w=0.1\sin x$ and $\nabla^2w=-0.1\sin x$. At $x=4.6$ bohr, (21) gives $0.2759\times0.1\times0.9937/6=4.57\times10^{-3}$ Ha/bohr. The full integral (20) and the finite difference at fixed $D$ both give $4.482\times10^{-3}$, so the second-order estimate is 2% above the full value.

**All-electron comparison.** An LDA/cc-pVTZ calculation gives $-1.266055$ Ha and a force $(0.0347,\,0.0264,\,0.0040)$ Ha/bohr on atom 1, against $(0.0341,\,0.0260,\,0.0039)$ from PAW. The largest deviation is $7\times10^{-4}$ Ha/bohr, 1.3% of the largest all-electron component, $0.0559$. All nine PAW components are slightly smaller in magnitude. The deviation is three orders of magnitude above the mismatch between (18) and the self-consistent difference, so it lies in the two energy surfaces and not in the force formula. The Gaussian basis accounts for little of it: going from cc-pVTZ to the larger pc-3 basis changes the all-electron forces by less than $10^{-4}$ Ha/bohr and leaves a largest deviation of $6.5\times10^{-4}$ Ha/bohr. In that basis the force along $u$ is $0.0844$ Ha/bohr and $\varepsilon=-0.8178$ Ha, against $0.0833$ and $-0.8191$ from PAW. The cutoff, the box and the small partial-wave set can each contribute to the remainder, and this calculation does not separate them. The agreement of the energies to $6\times10^{-5}$ Ha is a cancellation of errors. The pc-3 basis lowers the all-electron energy by $6\times10^{-4}$ Ha to $-1.26665$ Ha, which is $5\times10^{-4}$ Ha below the PAW value.

## Numbers as computed

```
box 11.0 bohr, grid 40^3, ecut 16.0 Ha, rc 1.0 bohr, vbar(0) 1.5 Ha, Nc 0.05 e
partial-wave energies s,s,p (Ha): -0.500000 +0.500000 -0.500000
atom 1 position in box (bohr): +4.600000 +4.800000 +5.400000
atom 2 position in box (bohr): +6.700000 +4.800000 +5.400000
atom 3 position in box (bohr): +5.100000 +6.800000 +5.700000
distances 12,13,23 (bohr): 2.1000 2.0833 2.5788
dS s1s1,s1s2,s2s2,pp (bohr^3, p bohr^5): 3.25688e-03 3.26791e-03 3.26566e-03 3.00105e-04
lowest eigenvalue of S in projector space: 0.9887
unit direction u: +0.6214 +0.3107 -0.1243 -0.3728 +0.1864 +0.2485 +0.1243 -0.4971 +0.0621
closed shell E, Esmooth, sum dE (Ha): -1.266115 +1.950192 -3.216307
eigenvalue (Ha): -0.819109
atom 1 D s1s1,s1s2,s2s2 (1/bohr^3): +6.518202 -1.604005 +0.394715
atom 1 Q00/Y00 (e): -1.037937, Q1x,y,z (e bohr): +0.000106 +0.000083 +0.000012
atom 1 core shift (Ha/bohr): +0.003789 +0.002992 +0.000462
atom 1 compensation shift (Ha/bohr): -0.010468 -0.009054 -0.001364
atom 1 vbar shift (Ha/bohr): -0.050737 -0.039863 -0.005967
atom 1 one-center via dD (Ha/bohr): +0.088269 +0.069329 +0.010373
atom 1 moments via dD (Ha/bohr): +0.008117 +0.006405 +0.000952
atom 1 overlap via dDe (Ha/bohr): -0.004877 -0.003849 -0.000572
PAW force atom 1 (Ha/bohr): +0.034093 +0.025961 +0.003884
PAW force atom 2 (Ha/bohr): -0.050965 +0.029180 +0.004343
PAW force atom 3 (Ha/bohr): +0.016880 -0.055140 -0.008213
PAW force atom 1 (eV/Angstrom): +1.753118 +1.334955 +0.199719
ddE/dD along random D (Ha bohr^3): formula 0.01456080, FD 0.01456080
rigid shifts along u (Ha/bohr): formula -0.0828250, fixed-psi FD -0.0828250
one-center along u (Ha/bohr): formula 0.1599376, fixed-psi FD 0.1599376
moments along u (Ha/bohr): formula 0.0149681, fixed-psi FD 0.0149681
overlap term along u (Ha/bohr): -0.0087967
total along u (Ha/bohr): formula 0.0832841, SCF FD 0.0832834
coupling of drho to outside charge (Ha): full Q -1.7e-09, D part omitted 5.793e-03
v=0.05 r^2: one-center energy 1.37970e-02 Ha, explicit Fx 6.7e-13 Ha/bohr
v=0.1 cos x: explicit Fx (Ha/bohr) formula 4.482362e-03, FD 4.482361e-03
Nc=0: E -1.266136 Ha, max force change 1.13e-05, max core term 3.79e-03 Ha/bohr
Nc=0 atom 1 one-center via dD (Ha/bohr): +0.091521 +0.071886 +0.010755
Nc=0 sum of forces (Ha/bohr): +0.000000 -0.000000 -0.000000
kT 0.08 Ha: eps (Ha) -0.834825 -0.473492 -0.380843
occupations +1.781736 +0.163767 +0.054497, E -1.182713 Ha, TS 0.120494 Ha
dE along trial orbitals (Ha): 2 f <Y|H|psi> 2.3682415, FD 2.3682415
rotation angle 0.0: dE/dtheta (Ha) formula 0.0000000, FD 0.0000000
rotation angle 0.2: dE/dtheta (Ha) formula 0.3730565, FD 0.3730565
ensemble force atom 1 (Ha/bohr): +0.013048 +0.009992 +0.001478
max deviation from re-orthonormalized FD, 9 components: 4.2e-09 Ha/bohr
max |one-center|, |moments|, |overlap| (Ha/bohr): +0.079111 +0.007574 +0.004550
ensemble along u (Ha/bohr): formula 0.0306949, FD of E-TS 0.0306943, FD of E 0.1474555
all-electron LDA/cc-pVTZ E -1.266055 Ha, PAW minus AE -6.09e-05 Ha
AE force atom 1 (Ha/bohr): +0.034695 +0.026375 +0.003956
AE force atom 2 (Ha/bohr): -0.051689 +0.029483 +0.004422
AE force atom 3 (Ha/bohr): +0.016994 -0.055858 -0.008378
max |F_PAW - F_AE| (Ha/bohr): 7.25e-04
```
